RESOLUTION LIMIT OF A REGULARISED DISTRIBUTION OF RELAXATION TIMES

Model and conventions

Impedance of a cell, time factor e^(+iωt):
Z(ω) = R₀ + ∫ γ(s) / (1 + iωτ) ds, s = ln(τ/τ₀), τ₀ = 1 s.

- γ is the distribution of relaxation times (DRT). It carries the unit Ω, because s is a pure number. The area under a peak of γ is the resistance of that process.
- Integrals without limits run from −∞ to ∞.
- Series inductance is left out of the model. The data are b = −Im Z, so R₀ drops out.
- Fourier transform: Γ(k) = ∫ γ(s) e^(−iks) ds, inverse γ(s) = (1/2π) ∫ Γ(k) e^(iks) dk. The wavenumber k is a pure number.
- Inversion: linear Tikhonov with penalty λ∫γ² ds, no positivity constraint.

PROBLEM 1. The data as a convolution

Show that, in the variable y = −ln(ωτ₀), the data are b(y) = ∫ γ(s) h(y − s) ds with h(u) = (1/2) sech u.

Solution.
−Im 1/(1 + iωτ) = ωτ/(1 + ω²τ²) = 1/(ωτ + 1/(ωτ)).

Since ωτ = e^(s−y), the denominator is e^(s−y) + e^(y−s) = 2 cosh(y − s). Hence

b(y) = ∫ γ(s) (1/2) sech(y − s) ds.

The kernel depends on y − s alone. A single relaxation of resistance R at s₀, γ = R δ(s − s₀) with δ(·) the Dirac function, gives b = (R/2) sech(y − s₀), of height R/2.

PROBLEM 2. Transform of the kernel

Find H(k) = ∫ h(u) e^(−iku) du.

Solution.
Let I = ∫ sech u e^(−iku) du. Integrate the same function round the rectangle with corners −L, L, L + iπ, −L + iπ, counterclockwise, and let L → ∞. The short sides vanish because sech decays exponentially.

Top side: sech(u + iπ) = −sech u and e^(−ik(u+iπ)) = e^(πk) e^(−iku). Run backwards, it contributes +e^(πk) I.

Pole inside: u = iπ/2. There d(cosh u)/du = sinh(iπ/2) = i, so the residue is e^(πk/2)/i.

(1 + e^(πk)) I = 2πi · e^(πk/2)/i = 2π e^(πk/2), so I = π sech(πk/2).

H(k) = (π/2) sech(πk/2).

By the convolution theorem B(k) = H(k) Γ(k). For large |k|, H → π e^(−π|k|/2).

PROBLEM 3. Ill-posedness

A ripple a cos(ks) is added to γ. By how much does the spectrum change? What does this imply for direct inversion?

Solution.
H is real and even, so the data change by a H(k) cos(ky). The ripple keeps its wavenumber, and its amplitude is multiplied by H(k).

With m ripple periods per decade of τ, k = 2πm/ln 10 and πk/2 = π²m/ln 10:

m = 1: H = 0.0432
m = 2: H = 5.94 × 10⁻⁴
m = 4: H = 1.12 × 10⁻⁷

Direct inversion divides by H. An error of amplitude n in the data at wavenumber k becomes an error

n/H(k) = (2n/π) cosh(πk/2)

in γ. This gain has no upper bound in k, so arbitrarily small data errors can produce arbitrarily large errors in γ. The inverse is discontinuous: the problem is ill-posed.

PROBLEM 4. Tikhonov filter and choice of λ

(a) Minimise ∫ |h∗γ − b|² dy + λ ∫ |γ|² ds, where ∗ denotes convolution.
(b) The data contain noise with transform N(k), zero mean and E|N|² = ν² at every k. The true γ is one relaxation of resistance R. Which λ gives the least mean square error?

Solution.
(a) By Parseval's theorem the functional is (1/2π) ∫ (|HΓ − B|² + λ|Γ|²) dk. Each k can be minimised separately:

H(HΓ − B) + λΓ = 0, so Γ_λ = H B/(H² + λ).

Insert B = HΓ + N:

Γ_λ = F Γ + H N/(H² + λ), F = H²/(H² + λ).

F is the filter through which the true distribution is seen.

(b) For one relaxation |Γ(k)| = R at every k. The error Γ_λ − Γ has the part −λΓ/(H² + λ) from the filter and the part HN/(H² + λ) from the noise. The cross term averages to zero:

E|Γ_λ − Γ|² = (λ²R² + H²ν²)/(H² + λ)².

Derivative with respect to λ:

2H²(λR² − ν²)/(H² + λ)³.

It is negative below λ = ν²/R² and positive above. The minimum is at

λ = ε², ε = ν/R.

This λ does not depend on k, so one value serves the whole spectrum. The number ε is the relative noise: rms noise amplitude in the data over signal strength R before the kernel acts, both in the Fourier domain.

PROBLEM 5. Cut-off wavenumber

With λ = ε² and ε < π/2, find the k_c at which F falls to 1/2.

Solution.
F = 1/2 requires H² = λ, hence H(k_c) = ε:

cosh(πk_c/2) = π/(2ε), k_c = (2/π) arcosh(π/(2ε)).

For ε → 0, arcosh x → ln 2x, so

k_c ≈ (2/π) ln(π/ε).

F decreases with |k|. Components with |k| < k_c pass with weight above 1/2, those with |k| > k_c with weight below 1/2. The exponential decay of H has become a logarithm of the noise.

PROBLEM 6. Image of a single relaxation

Find the noise-free reconstruction R ψ(s − s₀) of a relaxation R δ(s − s₀), and the position δ of the first zero of ψ(s) at s > 0.

Solution.
ψ(s) = (1/2π) ∫ F(k) e^(iks) dk, F = 1/(1 + (4ε²/π²) cosh²(πk/2)).

Step 1. Define β > 0 by sinh(β/2) = π/(2ε). Then cosh β − 1 = 2 sinh²(β/2) = π²/(2ε²). With cosh²(πk/2) = (1 + cosh πk)/2,

F = (cosh β − 1)/(cosh β + cosh πk).

Step 2. Needed is J(t) = ∫ e^(ixt)/(cosh x + cosh β) dx for t > 0. Use a rectangle of height 2π. The integrand on the top side is e^(−2πt) times that on the real axis. The poles inside are x = iπ ± β, where sinh x = ∓ sinh β. The residues add up to −2i e^(−πt) sin(βt)/sinh β. Therefore

(1 − e^(−2πt)) J = 4π e^(−πt) sin(βt)/sinh β,
J = 2π sin(βt)/(sinh β sinh πt).

Step 3. Put x = πk and t = s/π, and use (cosh β − 1)/sinh β = tanh(β/2):

ψ(s) = tanh(β/2) sin(βs/π)/(π sinh s).

ψ is even, and its value at s = 0 is the limit ψ(0) = β tanh(β/2)/π².

Step 4. The first zero is at βs/π = π:

δ = π²/β = π²/(2 arsinh(π/(2ε))) ≈ π²/(2 ln(π/ε)) for ε → 0.

To the same order δ = π/k_c, half a wavelength at the cut-off. This δ is the resolution length in ln τ. A line of zero width returns as a main lobe reaching from −δ to +δ, with side lobes of alternating sign.

Consequence. In the small-ε form 1/δ = (2/π²) ln(π/ε). Halving δ needs a new relative noise ε′ with ln(π/ε′) = 2 ln(π/ε), that is

ε′ = ε²/π.

The noise must fall by the factor ε/ε′ = π/ε.

PROBLEM 7. When do two equal relaxations separate?

Two relaxations of equal R lie a distance d apart in ln τ. Use the same λ and no noise. Find the condition for a dip at the midpoint.

Solution.
Measured from the midpoint, the image is R[ψ(s − d/2) + ψ(s + d/2)]. Because ψ is even, its curvature at s = 0 is 2Rψ″(d/2). A local minimum there needs ψ″(d/2) > 0.

With q = β/π, differentiating sin(qs)/sinh s twice gives

ψ″(s) = [tanh(β/2)/(π sinh s)] · [(2 coth² s − 1 − q²) sin qs − 2q coth s cos qs].

The curvature changes sign where the second bracket vanishes. Call the corresponding separation d_s, twice the smallest positive root s.

At d = δ, qs = π/2 and the second bracket reduces to 2 coth²(δ/2) − 1 − π²/δ². Its sign decides whether a pair one resolution length apart shows a dip. Problem 9 evaluates it.

PROBLEM 8. Relative noise of a sampled spectrum

The spectrum has N points, equally spaced by Δ in ln ω. Each −Im Z carries independent noise of zero mean and standard deviation σ. Find ε, and the condition on Δ under which the cut-off lies below the sampling limit.

Solution.
The transform of the sampled noise is N(k) = Δ Σ_j n_j e^(−iky_j). Independent terms add in variance:

ν² = Δ² N σ², so ε = σΔ√N/R.

For a fixed window NΔ, ε ∝ √Δ. Doubling the point density divides ε by √2 and adds (1/2) ln 2 to ln(π/ε).

Sampling on an unbounded grid replaces B(k) by Σ_m B(k + 2πm/Δ), by Poisson's summation formula. Wavenumbers are distinguishable for |k| < π/Δ. With k_c ≈ π/δ, the condition k_c < π/Δ reads

Δ < δ.

If it holds, the cut-off set by noise comes before the sampling limit.

PROBLEM 9. A model Li-ion cell at 10 points per decade

A model cell has one relaxation of assumed resistance R = 10 mΩ. The spectrum runs from an assumed 0.01 Hz to an assumed 10 kHz with 10 points per decade. The assumed noise is σ = 0.05 mΩ per point. The relaxation sits at the logarithmic centre of the band, τ = 15.9 ms.

(a) Find ε, k_c and δ.
(b) Is the limit set by noise or by point spacing?
(c) Check the result against the finite, discrete inversion.
(d) Which pairs of time constants separate?
(e) What do more points or less noise bring?

Solution.
(a) Spacing Δ = ln 10/10 = 0.230, number of points N = 61.

ε = σΔ√N/R = 0.00899
ln(π/ε) = 5.86
k_c = (2/π) ln(π/ε) = 3.73
δ = π²/(2 ln(π/ε)) = 0.843

In τ this is a factor e^δ = 2.32, or 0.366 decades. The optimal regularisation parameter is λ = ε² = 8.09 × 10⁻⁵.

At the edges of the band the signal of the relaxation has dropped to 0.0100 mΩ, below σ.

(b) The sampling limit π/Δ = 13.6 lies above k_c, and δ spans 3.66 point spacings. Noise sets the limit. At k_c the nearest alias is damped by H(2π/Δ − k_c) = 2.7 × 10⁻¹⁶, far below the value H = ε of the wanted component.

(c) Put γ on the same 61 grid positions as the data. With the symmetric matrix A_ij = (Δ/2) sech((i − j)Δ), the minimiser is

γ = (A² + λ·1)⁻¹ A b.

For the central relaxation, b is R/Δ times the central column of A. The reconstructed peak height is 11.9 mΩ. The closed form Rψ(0) gives 11.9 mΩ. The discrete image is positive 3 spacings from the centre and negative 4 spacings from it, which encloses the predicted zero at 3.66 spacings.

(d) At d = δ the bracket of Problem 7 is −2.28. It is negative, so the midpoint is a maximum: a pair one resolution length apart shows no dip there. The sign changes at d_s = 1.05, a ratio of time constants of 2.85.

Two relaxations of R = 10 mΩ each, reconstructed with the same λ and without noise:

τ₂/τ₁ = 2: γ = 14.1 mΩ at each true position, 17.3 mΩ at the midpoint.
τ₂/τ₁ = 4: γ = 10.3 mΩ at each true position, 4.49 mΩ at the midpoint.

The first pair is highest between its true positions and merges. The second pair has a dip and separates.

(e) Each change starts from δ = 0.843:

Twice the points per decade, same window NΔ: δ = 0.796
Noise σ divided by 10: δ = 0.605
Half the original δ: σ must be divided by π/ε = 349

If the noise is reduced by averaging M independent spectra, σ falls as 1/√M. Halving δ then takes M = (π/ε)² = 1.2 × 10⁵ spectra.

Result. For linear Tikhonov inversion with λ = ε² and small ε, the resolution length in ln τ is δ ≈ π²/(2 ln(π/ε)). For the model cell it corresponds to a factor of 2.32 in τ, and it shrinks only as the inverse logarithm of the noise.